# Thickness Error on a Rotating Wafer in Molecular-Beam Epitaxy: a program that tests the result

```python
"""
Thickness error of molecular-beam epitaxy on a rotating wafer.

Result under test: for the growth rate G0*(1 + e*cos(2*pi*f*t + phi)) acting
for N = f*T turns (N real and positive), the relative thickness error is
    delta = e*sin(pi*N)*cos(pi*N + phi)/(pi*N),   |delta| <= e/(pi*N),
and delta = 0 for integer N.
G0: turn-averaged local rate, e: relative modulation amplitude,
f: rotation frequency, T: growth time, phi: azimuth at shutter opening.
Lengths of the source geometry are in mm, layer thicknesses in nm.
"""
import numpy as np
from scipy import constants as const

nodes, weights = np.polynomial.legendre.leggauss(400)
time_fraction = 0.5 * (nodes + 1.0)
time_weight = 0.5 * weights
azimuth_deg = np.arange(0.0, 360.0, 0.5)
azimuth = np.radians(azimuth_deg)


def time_average(flux, turns, envelope=1.0):
    """Average of envelope*flux over the growth time, for every azimuth."""
    angle = 2 * np.pi * turns * time_fraction[None, :] + azimuth[:, None]
    return (flux(angle) * envelope) @ time_weight


def thickness_error(flux, turns):
    """Relative error when flux has turn average one."""
    return time_average(flux, turns) - 1.0


def sinusoidal(amplitude):
    return lambda angle: 1.0 + amplitude * np.cos(angle)


# Product formula, bound, equality and cancellation against quadrature
for amplitude in (0.05, 0.3, 1.0):
    for turns in (0.2, 1 / 3, 0.5, 1, 1.5, 2, 3.7, 4.8, 5, 7.25, 12.5):
        error = thickness_error(sinusoidal(amplitude), turns)
        formula = (amplitude * np.sin(np.pi * turns)
                   * np.cos(np.pi * turns + azimuth) / (np.pi * turns))
        bound = amplitude / (np.pi * turns)
        worst = np.max(np.abs(error))
        assert np.allclose(error, formula, rtol=0, atol=1e-11)
        assert worst <= bound + 1e-11
        if turns == int(turns):
            assert worst < 1e-11
        elif (2 * turns) == int(2 * turns):
            assert worst > bound * (1 - 1e-4)
        else:
            assert worst < 0.99 * bound
        # points half a turn apart have opposite errors
        half = len(azimuth) // 2
        assert np.allclose(error[:half], -error[half:], atol=1e-11)

# Source geometry: point source, cosine emission, aimed at the wafer centre
source_distance = 250.0
source_tilt_deg = 30.0
edge_radius = 37.5
tilt = np.radians(source_tilt_deg)
source = source_distance * np.array([np.sin(tilt), 0.0, np.cos(tilt)])


def arriving_flux(radius, angle):
    """Flux at a wafer point divided by the flux at the wafer centre."""
    angle = np.asarray(angle, dtype=float)
    point = np.stack([radius * np.cos(angle), radius * np.sin(angle),
                      np.zeros_like(angle)], axis=-1)

    def absolute(position):
        ray = position - source
        distance = np.sqrt(np.sum(ray**2, axis=-1))
        emission_cosine = -(ray @ source) / (source_distance * distance)
        incidence_cosine = -ray[..., 2] / distance
        return emission_cosine * incidence_cosine / distance**2

    return absolute(point) / absolute(np.zeros(3))


def harmonics(radius):
    """Turn average and relative amplitudes of harmonics 1, 2, 3, ..."""
    angle = 2 * np.pi * np.arange(256) / 256
    spectrum = np.fft.rfft(arriving_flux(radius, angle)) / 256
    mean = spectrum[0].real
    return mean, 2 * np.abs(spectrum[1:40]) / mean


edge_mean, edge_harmonics = harmonics(edge_radius)
e_edge = edge_harmonics[0]
small_radius_estimate = 3 * edge_radius * np.sin(tilt) / source_distance
near_amplitude = harmonics(1.0)[1][0]
assert abs(near_amplitude / (3 * np.sin(tilt) / source_distance) - 1) < 2e-4


def edge_flux(angle):
    return arriving_flux(edge_radius, angle) / edge_mean


order = np.arange(1, len(edge_harmonics) + 1)
for turns in (0.5, 1, 2.3, 4.5, 4.8, 5):
    worst = np.max(np.abs(thickness_error(edge_flux, turns)))
    harmonic_bound = np.sum(edge_harmonics
                            * np.abs(np.sin(np.pi * order * turns))
                            / (np.pi * order * turns))
    assert worst <= harmonic_bound + 1e-10
    if turns == int(turns):
        assert worst < 1e-10

# Worked example: thin GaAs layer, rough typical growth conditions
centre_rate = 1000.0 / 3600.0            # nm/s, that is 1 um/h
layer = 8.0                              # nm at the wafer centre
rotation_rpm = 10.0
frequency = rotation_rpm / 60.0
growth_time = layer / centre_rate
turns_example = frequency * growth_time
edge_rate = edge_mean * centre_rate
edge_layer = edge_rate * growth_time
example_error = thickness_error(sinusoidal(e_edge), turns_example)
worst_example = np.max(np.abs(example_error))
bound_example = e_edge / (np.pi * turns_example)
absolute_bound = e_edge * edge_rate / (np.pi * frequency)

# At fixed speed the largest absolute error is the same for all half-integer N
for turns in (0.5, 4.5, 20.5):
    worst = np.max(np.abs(thickness_error(sinusoidal(e_edge), turns)))
    assert abs(worst * edge_rate * turns / frequency
               / absolute_bound - 1) < 1e-4

# Neglected effects
full_worst = np.max(np.abs(thickness_error(edge_flux, turns_example)))
integer_turns = int(round(turns_example))
integer_rpm = 60.0 * integer_turns / growth_time

shutter_delay = 0.1                      # s, rough
late_time = growth_time + shutter_delay
late_turns = integer_rpm / 60.0 * late_time
late_modulation = np.max(np.abs(
    thickness_error(sinusoidal(e_edge), late_turns)))

overshoot, decay_time = 0.05, 60.0       # rough flux transient, time in s
transient = overshoot * np.exp(-growth_time * time_fraction / decay_time)
common_excess = transient @ time_weight
azimuthal_excess = np.max(np.abs(time_average(
    lambda angle: e_edge * np.cos(angle), integer_turns, transient)))

speed_ripple = 0.01                      # rough relative speed variation
turn_angle = 2 * np.pi * np.arange(720) / 720
dwell = 1.0 / (1.0 + speed_ripple * np.cos(turn_angle))
ripple_error = e_edge * np.sum(dwell * np.cos(turn_angle)) / np.sum(dwell)
assert abs(ripple_error + e_edge * speed_ripple / 2) < e_edge * speed_ripple**3

lattice_constant = 0.565                 # nm, GaAs, rough
monolayer = lattice_constant / 2
substrate_temperature = 853.0            # K
gallium_pressure = 1.5e-8                # Torr over liquid Ga, rough
gallium_mass = 69.723 * const.atomic_mass
evaporation = (gallium_pressure * const.torr / np.sqrt(
    2 * np.pi * gallium_mass * const.k * substrate_temperature))
incorporation = edge_rate * 1e-9 * 4 / (lattice_constant * 1e-9)**3
loss_fraction = evaporation / incorporation
diffusion_length = 1e-3                  # mm, that is 1 um, rough
flux_change = e_edge * diffusion_length / edge_radius

thick_layer = 1000.0                     # nm at the wafer centre
thick_turns = frequency * thick_layer / centre_rate

print(f"source distance: {source_distance:.0f} mm")
print(f"source tilt: {source_tilt_deg:.0f} deg")
print(f"edge radius: {edge_radius:.1f} mm")
print(f"edge modulation amplitude e: {e_edge:.4f}")
print(f"small-radius estimate of e: {small_radius_estimate:.4f}")
print(f"centre growth rate: {centre_rate:.4f} nm/s")
print(f"centre layer thickness: {layer:.1f} nm")
print(f"growth time: {growth_time:.2f} s")
print(f"rotation speed: {rotation_rpm:.1f} rpm")
print(f"number of turns N: {turns_example:.2f}")
print(f"mean edge growth rate: {edge_rate:.4f} nm/s")
print(f"mean edge thickness: {edge_layer:.3f} nm")
print(f"bound e/(pi N): {100 * bound_example:.3f} %")
print(f"worst error at this N: {100 * worst_example:.3f} %")
print(f"worst error at this N: {worst_example * edge_layer:.4f} nm")
print(f"azimuth of thickest point: "
      f"{azimuth_deg[np.argmax(example_error)]:.1f} deg")
print(f"azimuth of thinnest point: "
      f"{azimuth_deg[np.argmin(example_error)]:.1f} deg")
print(f"thickest minus thinnest: {100 * np.ptp(example_error):.3f} %")
for turns in (4.5, turns_example, integer_turns):
    worst = np.max(np.abs(thickness_error(sinusoidal(e_edge), turns)))
    print(f"same time, N = {turns:.1f}: speed "
          f"{60 * turns / growth_time:.3f} rpm, "
          f"worst error {100 * worst:.3f} %")
print(f"absolute bound at 10 rpm: {absolute_bound:.4f} nm")
print(f"GaAs monolayer: {monolayer:.4f} nm")
print(f"absolute bound / monolayer: {absolute_bound / monolayer:.3f}")
print(f"1 um layer, number of turns: {thick_turns:.0f}")
print(f"1 um layer, bound e/(pi N): "
      f"{100 * e_edge / (np.pi * thick_turns):.4f} %")
print(f"second harmonic amplitude: {edge_harmonics[1]:.4f}")
print(f"worst error with all harmonics: {100 * full_worst:.3f} %")
print(f"edge mean flux relative to centre: {100 * (edge_mean - 1):.2f} %")
print(f"shutter delay: {shutter_delay:.1f} s")
print(f"delay, added thickness: {100 * shutter_delay / growth_time:.3f} %")
print(f"delay, azimuthal error near N = 5: {100 * late_modulation:.3f} %")
print(f"flux overshoot: {100 * overshoot:.0f} %, decay {decay_time:.0f} s")
print(f"overshoot, common excess: {100 * common_excess:.2f} %")
print(f"overshoot, azimuthal error at N = 5: {100 * azimuthal_excess:.4f} %")
print(f"speed ripple w: {100 * speed_ripple:.0f} %")
print(f"ripple error at any integer N: {100 * ripple_error:.3f} %")
print(f"substrate temperature: {substrate_temperature:.0f} K")
print(f"Ga pressure over liquid Ga: {gallium_pressure:.1e} Torr")
print(f"Ga re-evaporation / incorporation: {100 * loss_fraction:.2f} %")
print(f"e after constant Ga loss: {e_edge / (1 - loss_fraction):.4f}")
print(f"surface diffusion length: {1000 * diffusion_length:.0f} um")
print(f"relative flux change over that length: {flux_change:.1e}")
print("every check passed")
```

It prints:

```
source distance: 250 mm
source tilt: 30 deg
edge radius: 37.5 mm
edge modulation amplitude e: 0.2196
small-radius estimate of e: 0.2250
centre growth rate: 0.2778 nm/s
centre layer thickness: 8.0 nm
growth time: 28.80 s
rotation speed: 10.0 rpm
number of turns N: 4.80
mean edge growth rate: 0.2715 nm/s
mean edge thickness: 7.819 nm
bound e/(pi N): 1.456 %
worst error at this N: 0.856 %
worst error at this N: 0.0669 nm
azimuth of thickest point: 216.0 deg
azimuth of thinnest point: 36.0 deg
thickest minus thinnest: 1.712 %
same time, N = 4.5: speed 9.375 rpm, worst error 1.553 %
same time, N = 4.8: speed 10.000 rpm, worst error 0.856 %
same time, N = 5.0: speed 10.417 rpm, worst error 0.000 %
absolute bound at 10 rpm: 0.1139 nm
GaAs monolayer: 0.2825 nm
absolute bound / monolayer: 0.403
1 um layer, number of turns: 600
1 um layer, bound e/(pi N): 0.0117 %
second harmonic amplitude: 0.0215
worst error with all harmonics: 0.928 %
edge mean flux relative to centre: -2.27 %
shutter delay: 0.1 s
delay, added thickness: 0.347 %
delay, azimuthal error near N = 5: 0.076 %
flux overshoot: 5 %, decay 60 s
overshoot, common excess: 3.97 %
overshoot, azimuthal error at N = 5: 0.0133 %
speed ripple w: 1 %
ripple error at any integer N: -0.110 %
substrate temperature: 853 K
Ga pressure over liquid Ga: 1.5e-08 Torr
Ga re-evaporation / incorporation: 0.36 %
e after constant Ga loss: 0.2204
surface diffusion length: 1 um
relative flux change over that length: 5.9e-06
every check passed
```
